Why a Cathode Reservoir Lowers Steady Electromigration Stress

A metal line of length L carries a steady current, and a current-free piece of the same metal, of length Lr, is joined to its cathode. Let G be the electromigration drive expressed as a stress per unit length. The steady state cannot depend on an atomic diffusivity common to both pieces: with force, length and time as the basic units, the diffusivity is the only quantity in the steady problem that contains time, so nothing can cancel it. For small density changes the response is linear in G, so an elastic modulus common to both pieces cannot enter either. What remains is

σ_c = GL f(Lr/L),

where σ_c is the stress at the cathode and f is a pure number.

Symmetry fixes f without a reservoir. Reversing the current changes the sign of every stress. It also produces the mirror image of the original line, so σ(L−x) = −σ(x), and the end stresses are equal and opposite. If they differ by GL, as the force balance below shows, then f(0) = 1/2. The reservoir breaks the mirror symmetry, and f then follows from counting atoms.

**Force balance and atom count**

Let x run from the cathode at 0 to the anode at L, with the reservoir on −Lr < x < 0. Electrons flow along +x and push atoms the same way. Tension is positive. The algebra uses atomic units, so the elementary charge is 1, and Z* > 0 denotes the magnitude of the effective charge. With resistivity ρ and current density j, the electron wind exerts a force Z*ρj on each atom.

Tension σ lowers the chemical potential of an atom of volume Ω by Ωσ. Atoms are therefore drawn towards higher tension by a force Ω∂σ/∂x. With atomic density C, diffusivity D and thermal energy kT, the flux is density times mobility D/kT times force:

J = (DC/kT)(Z*ρj + Ω ∂σ/∂x) = (DCΩ/kT)(G + ∂σ/∂x), G = Z*ρj/Ω.

In the reservoir j = 0, so G is replaced by zero.

The metal is confined by its surroundings. Removing atoms then creates tension, described by one effective modulus B:

dC/C = −dσ/B.

Atom conservation reads ∂C/∂t = −∂J/∂x. Replacing ∂C/∂t by −(C/B)∂σ/∂t, and treating C as constant in the coefficients because σ/B is small, gives

∂σ/∂t = ∂/∂x [κ(∂σ/∂x + G)], κ = DBΩ/kT.

In the steady state the left side vanishes, so the flux is the same at every x. Both outer ends are blocked, so that flux is zero. Wherever D is nonzero, the bracket must vanish:

reservoir: ∂σ/∂x = 0, so σ = σ_c;

line: ∂σ/∂x = −G, so σ = σ_c − Gx.

The stress is continuous at the junction, provided atoms can cross it. The force balance has fixed the shape of the profile, including the end-to-end difference GL, but not its height.

The height comes from the atom count. Take equal cross-sections and zero initial stress. To first order the local loss of atoms is proportional to σ, and no atoms leave the structure, so the integral of σ is zero:

σ_c Lr + ∫₀ᴸ (σ_c − Gx) dx = 0

σ_c Lr + σ_c L − GL²/2 = 0

σ_c = (GL/2) · L/(L+Lr).

This is the largest tension in the steady profile, since the reservoir is flat and the stress falls along the line. Without the reservoir it is GL/2. The reduction factor is therefore L/(L+Lr).

**What is shared**

The reservoir does not weaken the electron wind. It supplies atoms. The average stress in the current-carrying line is

σ_c − GL/2 = −(GL/2) · Lr/(L+Lr),

which is compressive: the line has gained atoms. Multiplied by L, this is equal and opposite to σ_c Lr, the depletion of the reservoir. The metal under tension loses more atoms in total than in the bare line, but the loss is spread over a longer stretch and its peak is lower.

The anode pays for this. Its stress is

σ_a = σ_c − GL = −(GL/2) · (L+2Lr)/(L+Lr).

As Lr grows, σ_c tends to zero and σ_a tends to −GL, twice the anode compression of the bare line. If extrusion at the anode is the limiting failure, the reservoir makes the steady state worse.

Two altered arrangements show what the result depends on. If the current-free piece sits at the anode, it takes the stress σ_c − GL, and the atom count becomes

σ_c L − GL²/2 + (σ_c − GL)Lr = 0,

σ_c = (GL/2) · (L+2Lr)/(L+Lr).

The cathode tension has risen. If instead the piece remains at the cathode but carries the same current in the same direction, the structure is simply a line of length L+Lr, and its peak tension is G(L+Lr)/2. Both the position of the extra metal and the absence of current in it matter.

For a reservoir of cross-section A_r joined to a line of cross-section A, atoms are counted by volume:

σ_c(A_r Lr + A L) = A GL²/2.

The earlier formula then holds with Lr replaced by Lr A_r/A, provided the modulus B is the same in both pieces. An initial stress changes the count in another way. The integral of σ must keep its initial value, so the length average of the initial stress is added to σ_c when the cross-sections are equal. The factor L/(L+Lr) applies to the current-induced part, not to the total.

**The approach to the steady state**

A low final stress does not guarantee a low stress on the way there. For constant κ and equal cross-sections, the drive jumps from 0 to G at the junction and is cut off at the blocked anode. In the stress equation this is a point source of strength κG at the junction and an equal sink at the anode, with zero stress gradient at both outer ends. Since the junction holds the sole positive source and the initial stress is zero, the maximum principle for diffusion places the highest stress over all positions and times at the junction.

Let y be the distance from the closed end of the reservoir, M = L+Lr, qₙ = nπ/M and cₙ = cos(qₙLr). Write σ as a sum of sₙ(t) cos(qₙy). Multiplying the stress equation by one cosine, integrating over the structure and dividing by the norm M/2 gives

dsₙ/dt = −κqₙ² sₙ + (2κG/M)[cₙ − (−1)ⁿ].

For n = 0 source and sink cancel. Solving from zero stress for n ≥ 1, and evaluating the sum at the junction, gives

σ_J(t) = Σ (2GM/n²π²) cₙ[cₙ − (−1)ⁿ][1 − exp(−κqₙ²t)].

At late times the n = 1 term decays most slowly. Its coefficient is (2GM/π²)c₁(1+c₁), and 1+c₁ is positive. If Lr > L, the junction lies beyond the midpoint of the structure, so c₁ < 0. The last remaining deviation from the steady stress is then positive: the junction stress has overshot and is falling back. With a long reservoir, the line comes close to its local balance while the far part of the reservoir has still contributed few of its atoms.

If Lr ≤ L, there is no overshoot. Let p(a,y,t) be the stress at y after a unit deposit at a, with zero gradient at the ends. Setting a = Lr, the source and sink give

dσ_J/dt = κG[p(a,a,t) − p(a,M,t)].

It is enough to show that p falls as y goes from a to M. From the cosine series of p,

∂p(a,y,t)/∂y = −∂h(a,y,t)/∂a,

where h is the corresponding sine series, the diffusion response with both ends held at zero. For fixed y > a define

w(s,t) = h(a+s,y,t) − h(a−s,y,t), 0 ≤ s ≤ a.

This range fits inside the structure because 2a ≤ M. The function w obeys the diffusion equation. It starts non-negative because the deposit lies at y > a. It is zero at s = 0, and at s = a it equals h(2a,y,t) ≥ 0. It therefore stays non-negative, and its slope at s = 0, which is 2∂h/∂a, cannot be negative. Hence p does not rise with y, and σ_J never falls. For Lr ≤ L the steady value is also the highest value reached.

**Two limits in time**

Before diffusion has reached either far end, the junction sees just its own source, spreading both ways:

σ_J ≈ ∫₀ᵗ κG/√(4πκs) ds = G√(κt/π).

Without a reservoir the cathode is a blocked end. All the depletion goes one way, and the stress is 2G√(κt/π). The early reduction factor is one half for any reservoir length. Among reservoirs shorter than the line, a shorter one departs from the factor one half sooner.

The second limit is an endless reservoir. The blocked anode is represented by reflection: a second source at distance 2L from the junction, and a doubled sink at distance L. Then

dσ_J/dt = κG[1 + exp(−L²/κt) − 2exp(−L²/4κt)]/√(4πκt).

With z = exp(−L²/4κt), the bracket is

1 + z⁴ − 2z = (z−1)(z³+z²+z−1).

It changes from positive to negative at the root z = 0.5437, so the peak occurs at κt/L² = 1/(4 ln(1/z)) = 0.410. To find its height, define

E(u) = exp(−u²)/√π − u erfc(u).

Since E′(u) = −erfc(u), differentiating √(κt) E(d/2√(κt)) with respect to t returns κ exp(−d²/4κt)/√(4πκt), the contribution from a source of strength κ at distance d. Therefore

σ_J = G√(κt)[E(0) + E(L/√(κt)) − 2E(L/2√(κt))].

At the peak this is 0.485 times GL/2. The steady factor of an endless reservoir is zero, yet its highest transient stress is nearly half that of the bare line. Lengthening the reservoir from L to 2L lowers the steady factor from 0.500 to 0.333, but the all-time factor just from 0.500 to 0.485. Under these assumptions, reservoir length beyond L buys little if the highest stress ever reached decides failure.

**A copper line under test**

Take L = 20 µm, Lr = 10 µm, j = 2 MA/cm², ρ = 4 µΩ cm, Z* = 1 and Ω = 0.0118 nm³ at 573 K. The field ρj is 8 V/cm, so the wind force is 8 eV/cm per atom. Dividing by Ω gives G = 10.86 MPa/µm. Hence

GL = 10.86 × 20 = 217.2 MPa,

bare cathode stress = 217.2/2 = 108.6 MPa,

with reservoir = 108.6 × 20/30 = 72.4 MPa, or 4.52 × 10⁻⁴ eV/Å³.

The anode stress changes from −108.6 to −144.8 MPa. The atom balance can be read directly: the reservoir contributes 72.4 × 10 = 724 MPa µm, and the line, with average stress 72.4 − 108.6 = −36.2 MPa, contributes −36.2 × 20 = −724 MPa µm.

With B = 28000 MPa, a diffusion barrier of 0.9 eV and a prefactor of 10⁻⁵ cm²/s, the cathode reaches 90% of its steady stress in about 96 h. This time depends exponentially on the barrier and is much less certain than the stress ratio.

A time evolution that counts atoms cell by cell, with C proportional to exp(−σ/B), ends at 72.5 MPa. The small excess has a simple origin. Conservation now requires the average of exp(−σ/B) to be 1, and expanding to second order gives an average stress of ⟨σ²⟩/2B instead of zero. That shifts the profile by 0.09 MPa.

**Beside real interconnects**

These inputs are rough typical values for a narrow copper line in an accelerated test, not a fit to a device. Of the corrections estimated for the test, the largest comes from the initial stress, taken as zero so far. On cooling from a stress-free temperature, taken as 623 K, copper contracts more than its surroundings. With a linear expansion mismatch of 1.4 × 10⁻⁵ per K and no relaxation, the model adds 3 × 28000 × 1.4 × 10⁻⁵ × 50 = 59 MPa of tension at 573 K. The total cathode stress then falls from about 167 to 131 MPa, a factor of 0.78 instead of 0.67. A liner that blocks atoms at the junction would be more serious: it would remove the sharing altogether.

The other corrections estimated for the test are smaller. Current entering the reservoir dies out over about w/π = 32 nm for a line width w = 100 nm, the decay length of the slowest transverse variation of the potential. This corresponds to a stress scale of 0.35 MPa, or about twice that if the current spreads across the 200 nm height. Crowding at a via on the floor of the line gives a larger local excess: with uniform injection, about 1 MPa for a 100 nm via and 2 MPa for a 20 nm one. Joule heating of order 1 K changes the thermal stress by an amount of order 1 MPa. Letting stress multiply the diffusivity by exp(Ωσ/kT) leaves the steady stress unchanged. Starting from zero stress, it moves the 90% time by only about 0.1 h. The unrelaxed thermal tension of 59 MPa matters more: it multiplies the diffusivity by about 1.09 and shortens that time from about 96 to 88 h.

The derivation also requires that no void has opened, since a void surface relieves the tension and adds free volume. For a flaw of radius 10 nm and a surface energy of 1.7 J/m², the opening stress is twice the surface energy divided by the radius, or 340 MPa. With these inputs the line stays well below it at the test temperature, but the margin rests on Z* = 1 and on the assumed flaw: with Z* = 3 the bare line would reach 385 MPa. The inputs imply a critical product jL of about 10⁴ A/cm for the bare line, above the few thousand A/cm usually reported for capped copper lines, so a real line at the 4000 A/cm of this example may well form a void, and the model then no longer describes what the reservoir does. Unrelaxed cooling to room temperature before the test would exceed 340 MPa in this model, so the example assumes that no void formed then.

At a use temperature of 378 K, with the same current density and ρ = 3 µΩ cm, the time L²/κ is about 200 years. The steady factor is then not the relevant one. After ten years the model gives 20.5 MPa with the reservoir and 41.1 MPa without it, the early factor of one half. The diffusion length √(κt) is about 20 × √(10/200) = 4.5 µm, still shorter than the reservoir.

Unrelaxed thermal stress at this temperature would be 288 MPa and would speed up diffusion by a factor of 1.9. In the early regime that raises both current-induced stresses by about √1.9 = 1.4, to roughly 28 and 56 MPa once the small effect of the far ends is included. The totals, about 316 and 344 MPa, lie so close to the assumed opening stress that these rough inputs cannot decide whether a void forms. The numerical output below lists the input values.

Table of computed values

```
Copper line, rough typical inputs
active length L: 20 um
reservoir length Lr: 10 um
current density: 2 MA/cm2
effective charge magnitude: 1
atomic volume: 0.0118 nm3
effective modulus B: 28000 MPa
test temperature: 573 K
resistivity at test: 4 uohm cm
diffusion prefactor: 1e-05 cm2/s
diffusion barrier: 0.9 eV
Steady state at test
drive G: 10.86 MPa/um
end-to-end difference G L: 217.2 MPa
cathode stress, no reservoir: 108.6 MPa
reduction factor: 0.6667
cathode stress, with reservoir: 72.41 MPa
same: 0.000452 eV/angstrom^3
same from atom count: 72.51 MPa
anode stress, with reservoir: -144.8 MPa
cathode stress, reservoir at anode: 144.8 MPa
kappa at test: 0.000507 um2/s
time to 90% of steady stress: 95.7 h
Lr/L, steady factor, all-time peak factor
0.25  0.800  0.800
0.50  0.667  0.667
1.00  0.500  0.500
2.00  0.333  0.485
6.00  0.143  0.485
endless reservoir, all-time peak factor: 0.4847
root z: 0.5437
endless reservoir, peak time kappa t/L^2: 0.4103
Neglected effects
stress-free temperature: 623 K
expansion mismatch: 1.4e-05 1/K
thermal stress at test: 58.8 MPa
total-stress ratio at test: 0.784
nonlinear density shift: 0.094 MPa
90% time, stress-dependent diffusion: 95.8 h
line width, height: 100, 200 nm
current decay length in reservoir: 31.8 nm
stress scale of current spreading: 0.35 MPa
dielectric heat conductivity: 0.3 W/(m K)
Joule heating scale: 1.1 K
thermal stress from that heating: 1.3 MPa
surface energy, flaw radius: 1.7 J/m2, 10 nm
stress to open a void at the flaw: 340 MPa
Use: 378 K, resistivity 3.0 uohm cm
L^2/kappa at use: 200 years
steady cathode stress at use: 54.3 MPa
ten-year stress, with reservoir: 20.5 MPa
ten-year stress, no reservoir: 41.1 MPa
ten-year reduction factor: 0.5
thermal stress at use: 288 MPa
diffusion speed-up by that stress: 1.92
```
